# Ferrite growth with frozen manganese

**Lecturer:** Ferrite (α) grows into austenite (γ) at 880 K in Fe–0.2C–2Mn, in mass percent. Let X be Mn, $y$ its fraction among the substitutional atoms Fe + X, and $u$ the number of carbon atoms per substitutional atom. With atomic masses of 55.845, 54.938 and 12.011 amu for Fe, Mn and C, the alloy has $y=$ 0.0204 and $u_0=$ 0.00931. Paraequilibrium means that carbon crosses the interface freely while $y$ keeps this value in both phases.

Take a model with ideal mixing and dilute carbon. Per mole of substitutional atoms, with constants $g_i$ for each phase,

$$g=(1-y)[g_{Fe}+RT\ln(1-y)]+y[g_X+RT\ln y]+u[g_C+RT(\ln u-1)].$$

The chemical potentials are then

$$\mu_C=g_C+RT\ln u,\quad \mu_{Fe}=g_{Fe}+RT[\ln(1-y)-u],\quad \mu_X=g_X+RT[\ln y-u].$$

The assumed parameters are $pRT=g_{Fe}^\gamma-g_{Fe}^\alpha=$ 0.8 kJ/mol, $qRT=g_X^\alpha-g_X^\gamma=$ 10 kJ/mol, and $K=u_\alpha/u_\gamma=$ 0.01 at equal $\mu_C$.

## The attempt, which is wrong

**Student (wrong attempt):** I equate $\mu_C$, $\mu_{Fe}$ and $\mu_X$ separately across the interface and give the austenite the alloy's $y$. With $s=u_\gamma-u_\alpha$,

$$1-y_\alpha=(1-y)e^{p-s},\qquad y_\alpha=y\,e^{-q-s}.$$

Adding the two gives

$$s_w=\ln[(1-y)e^{p}+y e^{-q}],$$

so my paraequilibrium austenite has $u_\gamma=s_w/(1-K)=$ 0.0944.

## The symptom

**Lecturer:** Put $s_w$ back into your second equation.

**Student:** It gives $y_\alpha=$ 0.00473, against $y=$ 0.0204 in the austenite. Can't I keep the three equalities and force $y_\alpha=y$?

**Lecturer:** Then iron demands $s=p>0$ and manganese demands $s=-q<0$. No $s$ satisfies both.

## The faulty line

**Lecturer:** The fault is "I equate $\mu_{Fe}$ and $\mu_X$ separately". That lets Fe and X exchange independently, which is full equilibrium.

## The mended derivation

**Student:** Why should a minimum of $G$ leave $\mu_{Fe}$ unequal?

**Lecturer:** Because the minimum is taken at fixed $y$. Put a fraction $f$ of the substitutional atoms in ferrite and minimise

$$G=f g^\alpha(u_\alpha)+(1-f)g^\gamma(u_\gamma),\qquad f u_\alpha+(1-f)u_\gamma=u_0.$$

With a multiplier $\lambda$ for carbon, varying $u_\alpha$ and $u_\gamma$ gives $\mu_C^\alpha=\mu_C^\gamma=\lambda$. Varying $f$ gives $g^\alpha-\lambda u_\alpha=g^\gamma-\lambda u_\gamma$. Since $g=(1-y)\mu_{Fe}+y\mu_X+u\mu_C$, the conditions are

$$\mu_C^\alpha=\mu_C^\gamma,\qquad [y\mu_X+(1-y)\mu_{Fe}]^\alpha=[y\mu_X+(1-y)\mu_{Fe}]^\gamma.$$

Each $g$ is convex in $u$, so this common tangent gives the minimum. In the model the terms in $\ln y$ and $\ln(1-y)$ cancel, leaving

$$s=(1-y)p-yq,\qquad u_\gamma=\frac{s}{1-K}.$$

**Student:** That gives $u_\gamma=$ 0.0801. Where does it lie relative to the full-equilibrium field?

**Lecturer:** Inside it. At the same $y$, your $s_w$ marks the austenite boundary. Setting $y_\alpha=y$ instead marks the ferrite boundary, $s_f=-\ln[(1-y)e^{-p}+ye^{q}]$. The logarithm is strictly concave and $p\neq-q$, so $s_f<s<s_w$. Both $u_\alpha=Ks/(1-K)$ and $u_\gamma$ rise with $s$, so both paraequilibrium boundaries lie inside the field.

## How long it lasts

**Student:** Manganese does diffuse a little. When must I give up frozen $y$?

**Lecturer:** Take a flat ferrite layer of uniform carbon content, unbounded austenite, constant diffusivities and equal volumes per substitutional atom. Then $x=a\sqrt{D_Ct}$, and the carbon balance fixes $a$:

$$\frac{u_\gamma-u_0}{u_\gamma-u_\alpha}=\frac{\sqrt\pi}{2}\,a\,e^{a^2/4}\operatorname{erfc}\frac a2.$$

This gives $a=$ 3.69. A steady manganese spike ahead of the interface obeys $D_Xy''+vy'=0$, so it decays over $D_X/v$. With $v=\tfrac a2\sqrt{D_C/t}$, the criterion that this width equals an atomic spacing $d$ gives

$$t^*=\left(\frac{a\,d\sqrt{D_C}}{2D_X}\right)^2.$$

For assumed austenite diffusivities $D_C=$ 10⁻¹³ m²/s and $D_X=$ 5 × 10⁻²¹ m²/s, and an assumed $d=$ 0.2 nm, $t^*=$ 5.43 × 10⁸ s.

**Student:** But $v$ changes with time, so is a steady spike allowed?

**Lecturer:** Its adjustment time $D_X/v^2$ is $4D_X/(a^2D_C)=$ 1.47 × 10⁻⁸ of the elapsed time, so the spike follows $v$. A layer of assumed thickness 10 µm forms in 73.6 s, less than a thousandth of $t^*$. By this criterion $y$ stays frozen throughout that growth.

## The size of the error

**Student:** So what did my slip cost?

**Lecturer:** In this model of the alloy at 880 K, it makes the interfacial carbon content of austenite 17.9 % too high. Put into the same carbon balance, it makes $a$ 12.4 % too large and $t^*$ 26.4 % too long.